COUNTING THE RAMAN AND INFRARED MODES OF A SINGLE-WALL CARBON NANOTUBE

1. Premises and conventions

A nanotube (n,m) is a honeycomb sheet rolled up so that the lattice vector C = n a₁ + m a₂ becomes the circumference. The basis vectors have equal length a and enclose the angle π/3, so a₁·a₂ = a²/2. The indices are integers with 0 ≤ m ≤ n. Tubes with m = n are called armchair, tubes with m = 0 zigzag, and all others chiral. For the two achiral types n ≥ 3 is assumed.

The derivation rests on these premises:

(a) The tube is infinite, isolated and free of defects. All its atoms are of one kind.
(b) The vibrations are harmonic. The potential energy is unchanged by every symmetry operation of the tube, by rigid translations and by a rigid rotation about the tube axis.
(c) The light field is uniform over the tube. It couples to displacement patterns that repeat identically in every translational cell, the zone-centre modes.
(d) Infrared absorption is of first order in the dipole moment. Raman scattering is of first order in the polarizability, which is taken as a symmetric tensor (the non-resonant case).

"Active" means that symmetry permits a non-zero first-order coupling. A degenerate pair counts as one mode, because it has one frequency. The tube axis is z.

The plan is to find the symmetry group, see how it permutes the atoms, decompose the displacements into irreducible representations, remove the rigid motions, and apply the selection rules.

2. The translational cell

A lattice vector t₁a₁ + t₂a₂ is parallel to the axis if it is perpendicular to C:

t₁(2n + m) + t₂(2m + n) = 0.

Let d be the greatest common divisor of 2n + m and 2m + n. The shortest solution is

T = t₁a₁ + t₂a₂, t₁ = (2m + n)/d, t₂ = −(2n + m)/d.

The rectangle spanned by C and T is one translational cell of the tube, unrolled. The number N of lattice points in it is the ratio of its area to that of the sheet's unit cell:

N = |n t₂ − m t₁| = 2(n² + nm + m²)/d.

The honeycomb has two atoms per lattice point, so the tube has 2N atoms per cell and 6N zone-centre degrees of freedom.

For an armchair tube d = 3n, and for a zigzag tube d = n. Both give N = 2n, which is at least 6.

For a chiral tube, write n = pn′ and m = pm′, with p the greatest common divisor of n and m. Then d is p or 3p. The sum n′² + n′m′ + m′² is at least 7, because n′ > m′ ≥ 1. If d = p, then N ≥ 2·7. If d = 3p, then n′ − m′ is a multiple of 3, so n′ ≥ 4, the sum is at least 3·7, and again N ≥ 2·7. Hence N > 4 for every tube considered here. This will matter for the representation E₂.

N is even in all cases. This is plain if d = p. If d = 3p, the sum equals (n′ − m′)² + 3n′m′, which is divisible by 3, so N is twice an integer again.

3. Symmetry operations shared by all tubes

Translating the sheet by a lattice vector t turns the tube through the angle 2π t·C/|C|² and shifts it along z by the component of t along T. It is a screw operation, or a pure rotation if the shift vanishes.

Treat operations that differ by a multiple of T as equal. The lattice vectors then give N different operations. Suppose that one of them has a rotation angle that is a multiple of 2π. Subtracting a multiple of C from t leaves a vector parallel to the axis, which is a multiple of T. The operation is therefore the identity, up to T. So different operations have different rotation angles. N different angles that form a group must be the multiples of 2π/N. All these operations are thus powers of one screw S, which turns the tube by 2π/N.

The honeycomb also maps onto itself under a half-turn in its plane about the midpoint of a bond. On the tube this becomes a half-turn U about the radial line through that midpoint. Choose this line as the x axis. U reverses both the azimuth φ and the height z.

Choose one of the three bond directions. The midpoints of these bonds form a lattice like that of the sheet, so one cell of the tube contains N of them. Number them l = 0, 1, …, N − 1, modulo N, so that S raises l by one and midpoint 0 lies on the axis of U. The two ends of each bond are labelled s = +1 and s = −1. Every atom then has one label (l,s), and

S: (l,s) → (l + 1, s),
U: (l,s) → (−l, −s).

The 2N operations S^q and S^qU carry the atom (0,+1) to every other atom exactly once. All atoms belong to one orbit, and within this set of operations only the identity leaves an atom in place.

4. Which tubes have mirrors

A symmetry operation of the tube changes φ into ±φ plus a constant and z into ±z plus a constant. On the unrolled sheet it is an isometry that preserves the honeycomb.

Equal signs (+,+) give a lattice translation. Signs (−,−) give a half-turn; combined with U it becomes a lattice translation. Both cases are already contained in the list S^q, S^qU.

Unequal signs give a reflection or glide whose line is parallel or perpendicular to C. The reflection lines of the honeycomb have directions that are multiples of π/6 from a₁. With 0 ≤ m ≤ n, C has such a direction for m = 0 or m = n. A chiral tube therefore has no operation of this kind, and its list is complete.

For both achiral types, the translation by a₂ is a screw with rotation angle 2π/(2n) and a shift of half a period. Take it as S. The bonds used for the labels can then be chosen as follows.

Armchair: T = a₁ − a₂, and the bond vector (a₁ + a₂)/3 = C/(3n) runs around the circumference. The atoms lie at

φ = lπ/n + sπ/(3n), z = l|T|/2.

Zigzag: T = a₁ − 2a₂, and the bond vector T/3 runs along the axis. The atoms lie at

φ = lπ/n, z = l|T|/2 + s|T|/6.

Now apply the horizontal reflection σh, which changes z into −z. Since −l|T|/2 and l|T|/2 differ by a multiple of |T|, its effect on the labels is

armchair: σh: (l,s) → (l,s),
zigzag: σh: (l,s) → (l,−s).

So σh is a symmetry of both types. The product σv = σhU reverses φ and keeps z. In the zigzag tube it acts as (l,s) → (−l,s).

Adding σh doubles the list to 4N operations, with 2N atoms in one orbit. By the orbit-stabilizer theorem each atom is left in place by two operations: the identity and one mirror. For the atom (0,+1) that mirror is σh in the armchair tube and σv in the zigzag tube. It is called the site mirror σ below.

5. From the rod group to a point group

The screw S contains a fractional shift in achiral tubes, so their rod group is nonsymmorphic. At the zone centre this causes no difficulty. Pure translations act as the identity on the displacements, so what matters is the factor group of the rod group by its translations. Assign to each operation its rotational or reflecting part. Operations with the same part differ by a pure translation, which is a multiple of T. The factor group is therefore isomorphic to the point group formed by these parts:

chiral: D_N, with 2N elements,
armchair and zigzag: D_Nh with N = 2n, with 4N = 8n elements.

The representations needed have the following characters. For a rotation about z by the angle α:

A₁ and A₂: 1,
E_j: 2cos(jα), with j = 1, …, N/2 − 1.

For the half-turns about axes perpendicular to z, A₁ has +1, A₂ has −1 and E_j has 0. There are also two one-dimensional representations B₁ and B₂, in which the rotation by 2π/N has character −1.

D_Nh is D_N combined with the inversion i. A subscript g means that i multiplies the character by +1, and u means −1. Let C₂ be the half-turn about z. Then σh = iC₂, which gives

σh: A₁g and A₂g +1, A₁u and A₂u −1, E_jg 2(−1)^j, E_ju −2(−1)^j.

Further, σv = iC₂U, and C₂U is a half-turn about an axis perpendicular to z. This gives

σv: A₁g +1, A₂g −1, A₁u −1, A₂u +1, every E_j 0.

6. Decomposing the displacements

An operation with point part R moves the displacement vector of each atom to the image atom and applies R to it. Atoms that change place contribute nothing to the trace. The character is therefore

χ(R) = (number of atoms left in place) × tr R,

where "in place" allows a shift by a multiple of T. The number of times that a representation Γ of dimension D occurs is the average of χ(R) χ_Γ(R) over the group, since the characters used here are real.

Chiral tube. The identity alone contributes, with χ = 6N. Hence

m(Γ) = 6N·D/(2N) = 3D.

Armchair tube. The identity contributes 6N·D. The mirror σh leaves all 2N atoms in place and has tr σh = 1, so it contributes 2N χ_Γ(σh). No other operation leaves an atom in place, because each atom has two such operations and these are the identity and σh for all of them.

Zigzag tube. The identity again contributes 6N·D. The operation S^qσv maps (l,s) to (q − l, s). It leaves an atom in place if 2l = q modulo N. For odd q there is no solution, since N is even. For even q there are two values of l and two of s, so four atoms stay. The N/2 operations with even q are conjugate to σv, because S^pσvS^(−p) = S^(2p)σv, and they share its character. With trace 1 each, they contribute (N/2)·4·χ_Γ(σv) = 2N χ_Γ(σv).

Both achiral types thus obey one formula:

m(Γ) = [6N·D + 2N χ_Γ(σ)]/(4N) = [3D + χ_Γ(σ)]/2.

This is the representation induced from the three displacements of a single site. N has cancelled. Inserting the characters gives

Armchair (σ = σh): 2A₁g, 2A₂g, 1A₁u, 1A₂u, 2E₁g, 4E₁u, 4E₂g, 2E₂u.
Zigzag (σ = σv): 2A₁g, 1A₂g, 1A₁u, 2A₂u, 3E₁g, 3E₁u, 3E₂g, 3E₂u.
Chiral (no mirror): 3A₁, 3A₂, 6E₁, 6E₂.

Representations B and E_j with j ≥ 3 also occur. The next section shows that they are inactive.

7. Rigid motions and selection rules

A polar vector has the trace 1 + 2cos α under a rotation about z. Its component z changes sign under U and under i. Therefore

z: A₂u, (x,y): E₁u.

Four zone-centre patterns have zero frequency by premise (b): three translations and the rotation about z. The rotation belongs to A₂g, since an axial vector along z changes sign under U but not under i. Rotations about x or y produce displacements that grow with z, so they are not zone-centre patterns. The amount to subtract is

achiral: A₂u + E₁u + A₂g,
chiral: 2A₂ + E₁.

Infrared. The derivative of the dipole moment with respect to a normal coordinate can be non-zero if the coordinate transforms like a component of a vector. The active representations are A₂u and E₁u, or A₂ and E₁ in a chiral tube.

Raman. The polarizability transforms like the symmetric products of two vector components. Under a rotation by α the trace of this set is

[(1 + 2cos α)² + 1 + 2cos 2α]/2 = 2 + 2cos α + 2cos 2α.

The products split as follows:

x² + y² and z²: A₁g,
(xz, yz): E₁g,
(x² − y², xy): E₂g.

All are even under i. In a chiral tube the subscript g is dropped. Because N > 4, E₂ is a genuine two-dimensional representation, distinct from E₁ and from the B representations. No B and no E_j with j ≥ 3 appears among the vector or tensor components, so those modes are inactive.

8. Result

Subtract the rigid motions and keep the active representations.

Armchair
Raman: 2A₁g + 2E₁g + 4E₂g, in total 8.
Infrared: 3E₁u, in total 3. The single A₂u is the translation along the axis.

Zigzag
Raman: 2A₁g + 3E₁g + 3E₂g, in total 8.
Infrared: A₂u + 2E₁u, in total 3.

Chiral
Raman: 3A₁ + 5E₁ + 6E₂, in total 14.
Infrared: A₂ + 5E₁, in total 6.

The diameter is |C|/π = a√(n² + nm + m²)/π. It changes with the indices, but the counts contain neither n nor m. Within each type they are therefore independent of diameter, under the premises of section 1. What grows with N is the number of inactive modes.

The inversion in achiral tubes separates the two lists: no mode is both Raman and infrared active. In a chiral tube the five E₁ modes appear in both, so 15 different modes are active in at least one of the two.

9. Numerical illustration: the (10,10) armchair tube

With n = m = 10, the divisor is d = 3n = 30, and

N = 2(n² + n² + n²)/d = 20.

The point group is D₂₀h, with 4N = 80 elements. The cell holds 2N = 40 atoms and has 6N = 120 zone-centre degrees of freedom. Removing the four rigid motions leaves 116 vibrational degrees of freedom.

For n = 10, C₂ is an even power of the rotation by 2π/N, so both B_g representations have character +1 under σh and both B_u have −1. The formula of section 6 gives each B_g twice and each B_u once. For each j from 3 to 9, E_jg and E_ju together occur six times. After the rigid motions have been removed, the modes are:

Raman active: 2A₁g + 2E₁g + 4E₂g, that is 8 modes.
Infrared active: 3E₁u, that is 3 modes.
Inactive: A₂g + A₁u + 2B₁g + 2B₂g + B₁u + B₂u + 2E₂u, that is 10 modes, and 6·7 = 42 modes with j ≥ 3.

The total is 63 modes. As a check, count each one-dimensional mode once and each E mode twice: the active modes account for 20 degrees of freedom and the inactive ones for 96, which add up to the required 116.

Of the 63 zone-centre vibrational modes of the (10,10) tube, 8 are Raman active, 3 are infrared active and 52 are inactive in both.